**Test of the pattern-density polishing model**

The program tests the law that raised oxide of area fraction ρ and step s is removed at K/ρ until t_c = ρs/K, after which the flat surface falls at the blanket rate K. It polishes an array of surface cells in small time steps under a bed of one-sided springs of stiffness k per area, finding the pad position from force balance without using a density formula. For three stiffnesses and two densities, it asserts the time of first contact with the recessed oxide, the whole step history, the largest lag behind the stiff-pad law and the final mean height. The output shows this lag shrinking from about 51 nm to 2.6 nm at density 0.3 as k rises from 0.5 to 10 kPa/nm. The program also asserts the peak and final height differences between the two densities, each polished in its own run with its own pad level and the same mean pressure; the final difference is 320 nm at both 30 and 60 kPa. A binary line layout is averaged over a 3 mm window to test the linear density ramp at a boundary. While steps remain over the whole ramp, which holds until its sparse end clears at 1.20 min, the load carried there is 0.974 of the applied load for this placement of the lines and 0.972 from the formula, so the averaging rule does not balance the load exactly.

## Program and output

```python
# Pattern-density model of oxide polishing.
# Result under test: raised oxide of area fraction rho and step s is removed at
# K/rho until t_c = rho*s/K; the then flat surface falls at the blanket rate K:
#   z = z0 - K t/rho  (t < t_c),   z = z0 - s + rho*s - K t  (t >= t_c).
# z: height of raised surface, z0: its initial value, P: mean pressure.
# Independent road: cells polished by Preston's law under a bed of one-sided
# springs (stiffness k per area), with the pad position found from force balance.
# Units inside the program: nm, min, kPa, and micrometres for the layout.
import math
import numpy as np
from scipy import constants

BLANKET_RATE = 200.0
PRESSURE = 30.0
SPEED = 1.0            # m/s
TOP_START = 2000.0
STEP = 800.0
DENSITIES = (0.3, 0.7)
STIFFNESSES = (0.5, 5.0, 10.0)   # kPa/nm
T_END = 4.0
RATE_PER_PRESSURE = BLANKET_RATE / PRESSURE


def clearing_time(rho, rate=BLANKET_RATE):
    return rho * STEP / rate


def ideal_top(t, rho, rate=BLANKET_RATE):
    return np.where(t < clearing_time(rho, rate),
                    TOP_START - rate * t / rho,
                    TOP_START - STEP + rho * STEP - rate * t)


def compliant_step(t, rho, stiffness):
    contact_step = PRESSURE / (rho * stiffness)
    contact_time = rho * (STEP - contact_step) / BLANKET_RATE
    decay_time = PRESSURE / (BLANKET_RATE * stiffness)
    late = np.maximum(t - contact_time, 0.0)
    return np.where(t < contact_time, STEP - BLANKET_RATE * t / rho,
                    contact_step * np.exp(-late / decay_time))


def polish_cells(rho, stiffness, pressure, t_end):
    """Explicit time stepping; returns times, raised and recessed heights."""
    cells = 20
    raised = np.zeros(cells, dtype=bool)
    raised[:round(rho * cells)] = True
    raised = np.random.default_rng(1).permutation(raised)
    i_up, i_down = int(np.argmax(raised)), int(np.argmin(raised))
    z = np.where(raised, TOP_START, TOP_START - STEP)
    decay_time = 1.0 / (RATE_PER_PRESSURE * stiffness)
    n = math.ceil(100 * t_end / decay_time)
    dt = t_end / n
    counts = np.arange(1, cells + 1)
    load = pressure * cells / stiffness
    up, down = np.empty(n + 1), np.empty(n + 1)
    up[0], down[0] = z[i_up], z[i_down]
    for j in range(1, n + 1):
        # With the m highest cells touching, force balance fixes the pad level;
        # the true level is the largest of these candidates.
        highest_first = np.sort(z)[::-1]
        pad_level = ((np.cumsum(highest_first) - load) / counts).max()
        local_pressure = stiffness * np.maximum(z - pad_level, 0.0)
        z = z - RATE_PER_PRESSURE * local_pressure * dt
        up[j], down[j] = z[i_up], z[i_down]
    return np.linspace(0.0, t_end, n + 1), up, down


preston = (BLANKET_RATE * constants.nano / constants.minute
           / (PRESSURE * constants.kilo * SPEED))
print(f"blanket rate K = {BLANKET_RATE:.0f} nm/min")
print(f"mean pressure P = {PRESSURE:.0f} kPa")
print(f"relative speed v = {SPEED:.0f} m/s")
print(f"Preston coefficient K/(P v) = {preston:.3e} 1/Pa")
print(f"initial raised height z0 = {TOP_START:.0f} nm")
print(f"initial step s = {STEP:.0f} nm")

for rho in DENSITIES:
    print(f"density {rho:.1f}: raised pressure = {PRESSURE / rho:.1f} kPa, "
          f"rate = {BLANKET_RATE / rho:.1f} nm/min")
    print(f"density {rho:.1f}: clearing time = {clearing_time(rho):.2f} min")
    for t in (2.0, T_END):
        step_left = max(STEP - BLANKET_RATE * t / rho, 0.0)
        print(f"density {rho:.1f}, {t:.0f} min: top height = "
              f"{float(ideal_top(t, rho)):.1f} nm, step = {step_left:.1f} nm")

# Cell simulation against the ideal and compliant-pad laws.
tops = {}
for stiffness in STIFFNESSES:
    for rho in DENSITIES:
        t, up, down = polish_cells(rho, stiffness, PRESSURE, T_END)
        dt = t[1] - t[0]
        tops[rho, stiffness] = (t, up)
        contact_step = PRESSURE / (rho * stiffness)
        contact_time = rho * (STEP - contact_step) / BLANKET_RATE
        decay_time = PRESSURE / (BLANKET_RATE * stiffness)
        # Recessed oxide stays untouched up to the predicted contact time.
        first_loss = t[np.argmax(down < down[0] - 1e-7)]
        assert abs(first_loss - contact_time) < 3 * dt
        # Whole step history; tolerance covers first-order time stepping.
        error = np.abs(up - down - compliant_step(t, rho, stiffness)).max()
        assert error < 0.01 * contact_step
        # Largest lag behind the ideal law shrinks with the contact step.
        lag = np.abs(up - ideal_top(t, rho)).max()
        lag_formula = (1 - rho) * contact_step / math.e
        assert abs(lag / lag_formula - 1) < 0.03
        # Mean height ends on the planar branch for every stiffness.
        mean_end = rho * up[-1] + (1 - rho) * down[-1]
        assert abs(mean_end - float(ideal_top(T_END, rho))) < 1e-5
        if stiffness >= 5.0:
            assert abs(up[-1] - float(ideal_top(T_END, rho))) < 1e-3
        print(f"k = {stiffness:.1f} kPa/nm, density {rho:.1f}: "
              f"contact step = {contact_step:.2f} nm, "
              f"contact time = {contact_time:.3f} min")
        print(f"  decay time = {decay_time:.3f} min, largest lag: simulated "
              f"{lag:.2f} nm, formula {lag_formula:.2f} nm")
        print(f"  simulated step left at {T_END:.0f} min = "
              f"{abs(up[-1] - down[-1]):.3f} nm")

# Height difference between dense and sparse regions, each polished separately
# with its own pad level at the same mean pressure.
sparse, dense = DENSITIES
stiffest = STIFFNESSES[-1]
difference = tops[dense, stiffest][1] - tops[sparse, stiffest][1]
peak_formula = STEP * (1 - sparse / dense)
final_formula = (dense - sparse) * STEP
assert abs(difference.max() - peak_formula) < 5.0   # finite pad stiffness
assert abs(difference[-1] - final_formula) < 1e-3
print(f"peak height difference: formula {peak_formula:.1f} nm, "
      f"simulated {difference.max():.1f} nm")
print(f"final height difference: formula {final_formula:.1f} nm, "
      f"simulated {difference[-1]:.1f} nm")

# Doubling the pressure doubles the rate but leaves the final difference.
double_ends = [polish_cells(rho, 5.0, 2 * PRESSURE, 2.0)[1][-1]
               for rho in (sparse, dense)]
double_difference = double_ends[1] - double_ends[0]
assert abs(double_difference - final_formula) < 1e-3
print(f"final difference at {2 * PRESSURE:.0f} kPa, simulated = "
      f"{double_difference:.1f} nm")

# Binary line layout with a sharp density boundary at x = 0.
pitch, window, half_length = 20, 3000, 6000
x = np.arange(-half_length, half_length) + 0.5
phase = np.mod(x, pitch)
layout = np.where(x < 0, phase < sparse * pitch, phase < dense * pitch).astype(float)
total = np.concatenate(([0.0], np.cumsum(layout)))
averaged = (total[window:] - total[:-window]) / window
centres = np.arange(len(averaged)) - half_length + window / 2
middle = 0.5 * (sparse + dense)
ramp = np.clip(middle + (dense - sparse) * centres / window, sparse, dense)
assert np.abs(averaged - ramp).max() < 0.005   # one pitch is not resolved

inside = np.abs(x) < window / 2
density_at_x = np.interp(x[inside], centres, averaged)
load_fraction = np.sum(layout[inside] / density_at_x) / window
load_formula = (sparse * math.log(middle / sparse)
                + dense * math.log(dense / middle)) / (dense - sparse)
assert abs(load_fraction - load_formula) < 0.005
boundary_density = float(np.interp(0.0, centres, averaged))
print(f"line pitch = {pitch} um, planarisation length L = {window / 1000:.0f} mm")
print(f"averaged density at boundary = {boundary_density:.3f}")
print(f"clearing time at boundary = {clearing_time(middle):.2f} min")
print(f"height at boundary, {T_END:.0f} min = "
      f"{float(ideal_top(T_END, middle)):.1f} nm")
print(f"final slope across ramp = {final_formula / (window / 1000):.1f} nm/mm")
print(f"initial load carried over ramp / applied load: layout {load_fraction:.4f}, "
      f"formula {load_formula:.4f}")

print("done: every assertion held")
```

Output:

```
blanket rate K = 200 nm/min
mean pressure P = 30 kPa
relative speed v = 1 m/s
Preston coefficient K/(P v) = 1.111e-13 1/Pa
initial raised height z0 = 2000 nm
initial step s = 800 nm
density 0.3: raised pressure = 100.0 kPa, rate = 666.7 nm/min
density 0.3: clearing time = 1.20 min
density 0.3, 2 min: top height = 1040.0 nm, step = 0.0 nm
density 0.3, 4 min: top height = 640.0 nm, step = 0.0 nm
density 0.7: raised pressure = 42.9 kPa, rate = 285.7 nm/min
density 0.7: clearing time = 2.80 min
density 0.7, 2 min: top height = 1428.6 nm, step = 228.6 nm
density 0.7, 4 min: top height = 960.0 nm, step = 0.0 nm
k = 0.5 kPa/nm, density 0.3: contact step = 200.00 nm, contact time = 0.900 min
  decay time = 0.300 min, largest lag: simulated 51.07 nm, formula 51.50 nm
  simulated step left at 4 min = 0.006 nm
k = 0.5 kPa/nm, density 0.7: contact step = 85.71 nm, contact time = 2.500 min
  decay time = 0.300 min, largest lag: simulated 9.39 nm, formula 9.46 nm
  simulated step left at 4 min = 0.563 nm
k = 5.0 kPa/nm, density 0.3: contact step = 20.00 nm, contact time = 1.170 min
  decay time = 0.030 min, largest lag: simulated 5.11 nm, formula 5.15 nm
  simulated step left at 4 min = 0.000 nm
k = 5.0 kPa/nm, density 0.7: contact step = 8.57 nm, contact time = 2.770 min
  decay time = 0.030 min, largest lag: simulated 0.94 nm, formula 0.95 nm
  simulated step left at 4 min = 0.000 nm
k = 10.0 kPa/nm, density 0.3: contact step = 10.00 nm, contact time = 1.185 min
  decay time = 0.015 min, largest lag: simulated 2.56 nm, formula 2.58 nm
  simulated step left at 4 min = 0.000 nm
k = 10.0 kPa/nm, density 0.7: contact step = 4.29 nm, contact time = 2.785 min
  decay time = 0.015 min, largest lag: simulated 0.47 nm, formula 0.47 nm
  simulated step left at 4 min = 0.000 nm
peak height difference: formula 457.1 nm, simulated 455.0 nm
final height difference: formula 320.0 nm, simulated 320.0 nm
final difference at 60 kPa, simulated = 320.0 nm
line pitch = 20 um, planarisation length L = 3 mm
averaged density at boundary = 0.500
clearing time at boundary = 2.00 min
height at boundary, 4 min = 800.0 nm
final slope across ramp = 106.7 nm/mm
initial load carried over ramp / applied load: layout 0.9739, formula 0.9719
done: every assertion held
```
